# Low-bias tunnelling exponent of gate insulators at fixed equivalent oxide thickness

## Definitions and conventions

A uniform insulating film of thickness $t$ and relative static permittivity $k$ lies between two electrodes. Its equivalent oxide thickness, EOT, is the thickness of SiO2 that would have the same capacitance per area. The permittivity of SiO2 is taken as $k_{\rm ox}=3.9$. EOT here describes the film alone; charge layers inside the electrodes are not counted in it.

The barrier height $\varphi$ is the energy from the electrode Fermi level up to the conduction-band edge of the insulator. At the Fermi energy the wave function in the film varies as $e^{\pm\kappa x}$. The tunnelling mass $m$ is defined by this decay constant:

$$\kappa=\frac{\sqrt{2m\varphi}}{\hbar}.$$

With this definition $m$ may differ from the band-edge mass, a point taken up below. Numerical masses are in units of the free-electron mass $m_0$. The elementary charge is $e>0$, and $V$ is the voltage drop across the film.

The model film has no defects, its barrier is flat at zero bias, and its mass is isotropic. The exponent $S$ is the dimensionless number in $G\propto e^{-S}$, where $G$ is the conductance per area at vanishing bias and the proportionality leaves out algebraic factors. The result is

$$S=2\kappa t=\frac{2\,\mathrm{EOT}}{k_{\rm ox}}\,\frac{k\sqrt{2m\varphi}}{\hbar}. \tag{1}$$

At fixed EOT the exponent is therefore proportional to $f=k\sqrt{m\varphi}$. The square root covers the product of mass and barrier; the permittivity stands outside it.

In Rydberg atomic units $\hbar=1$ and $m_0=1/2$. If $m$ is still counted in electron masses, $2m$ becomes $m$, and $S=2(\mathrm{EOT}/k_{\rm ox})\,k\sqrt{m\varphi}$, with EOT in bohr and $\varphi$ in rydberg. In engineering units $\hbar^2/2m_0=0.0381$ eV nm², so

$$S=2.627\;\mathrm{EOT[nm]}\;k\sqrt{m\,\varphi\mathrm{[eV]}}. \tag{2}$$

## From capacitance to thickness

A charge $Q$ per area produces the field $Q/(\varepsilon_0k)$ in the film, hence a voltage $Qt/(\varepsilon_0k)$. The capacitance per area is $\varepsilon_0k/t$. Setting it equal to $\varepsilon_0k_{\rm ox}/\mathrm{EOT}$ gives

$$t=\frac{k}{k_{\rm ox}}\,\mathrm{EOT}. \tag{3}$$

This is where the permittivity enters: at the same capacitance, a film of larger $k$ is physically thicker. For layers in series the voltages add at common $Q$, so the ratios $t_i/k_i$ add, and so do the EOTs.

## Transmission through the film

Take first an electron at the Fermi energy moving normal to the film. Let its wavenumber in either electrode be $p$ and the electrode mass $m_{\rm el}$. Put

$$v=p/m_{\rm el},\qquad w=\kappa/m .$$

An incident wave of unit amplitude gives $e^{ipx}+re^{-ipx}$ on the left and $\tau e^{ip(x-t)}$ on the right. At each interface $\psi$ and $\psi'/\text{mass}$ are taken to be continuous, which conserves the current. At the exit, $\psi(t)=\tau$ and $\psi'(t)/m=iv\tau$. In the film $\psi''=\kappa^2\psi$, so the values at the entrance follow from those at the exit:

$$\psi(0)=\psi(t)\cosh\kappa t-\frac{\psi'(t)}{\kappa}\sinh\kappa t,$$
$$\psi'(0)=\psi'(t)\cosh\kappa t-\kappa\,\psi(t)\sinh\kappa t .$$

With $\psi(0)=1+r$ and $\psi'(0)/m=iv(1-r)$ these become

$$1+r=\tau\left[\cosh\kappa t-i\frac vw\sinh\kappa t\right],$$
$$1-r=\tau\left[\cosh\kappa t+i\frac wv\sinh\kappa t\right].$$

Adding them removes $r$:

$$\frac1\tau=\cosh\kappa t+\frac i2\left(\frac wv-\frac vw\right)\sinh\kappa t .$$

The electrodes are alike, so the transmission is $T=|\tau|^2$. Using $\cosh^2=1+\sinh^2$ and $1+\frac14(w/v-v/w)^2=\frac14(w/v+v/w)^2$,

$$T=\left[1+\left(\frac{v^2+w^2}{2vw}\right)^2\sinh^2\kappa t\right]^{-1}. \tag{4}$$

For $\kappa t\gg1$, $\sinh^2\kappa t\to e^{2\kappa t}/4$, and

$$T\to P\,e^{-2\kappa t},\qquad P=\frac{16v^2w^2}{(v^2+w^2)^2}. \tag{5}$$

The factor $P$ depends on the electrodes but not on $t$.

## From transmission to conductance

Each transverse wavevector $\mathbf q$ is a separate one-dimensional channel. At zero temperature a small voltage opens an energy window $eV$ at the Fermi level, and each channel, with two spins, contributes $(2e^2/h)T$. Thus

$$G=\frac{2e^2}{h}\int\frac{d^2q}{(2\pi)^2}\,T=\frac{2e^2}{h}\,\frac1{4\pi}\int d(q^2)\,T . \tag{6}$$

Transverse motion costs energy $\hbar^2q^2/2m$ in the film, so the decay constant becomes $\kappa_q=\sqrt{\kappa^2+q^2}$. For a thick barrier small $q$ dominates; $P$ may be kept at its value for $q=0$ and the integral extended to infinity. Since $d(q^2)=2\kappa_q\,d\kappa_q$,

$$\int_\kappa^\infty2\kappa_q e^{-2\kappa_qt}\,d\kappa_q=\frac{\kappa}{t}\,e^{-2\kappa t}\left(1+\frac1{2\kappa t}\right).$$

The leading conductance is

$$G\to\frac{e^2}{h}\,\frac{P\kappa}{2\pi t}\,e^{-2\kappa t}. \tag{7}$$

The sum over directions changes the algebraic prefactor and leaves the exponent at $2\kappa t$. Inserting (3) for $t$ gives (1).

## Permittivity against barrier and gap

For small changes at fixed EOT,

$$\frac{dS}{S}=\frac{dk}{k}+\frac12\frac{dm}{m}+\frac12\frac{d\varphi}{\varphi}.$$

A relative loss of barrier counts half as much as an equal relative gain of permittivity. Suppose that, along some family of insulators, $m$ is constant and $\varphi\propto k^{-a}$. Then $S\propto k^{1-a/2}$, and raising $k$ raises the exponent as long as $a<2$.

The band gap enters through $\varphi$, which is smaller than the gap when the Fermi level lies inside it, and also through $m$. A two-band model shows the second effect. With energies measured from the valence edge, gap $E_g$ and coupling $\beta$, the Hamiltonian

$$\begin{pmatrix}E_g&\beta q\\ \beta q&0\end{pmatrix}$$

has eigenvalues given by $E(E-E_g)=\beta^2q^2$; here $q$ is the wavenumber along the tunnelling direction. Near the upper edge $E\approx E_g+\beta^2q^2/E_g$, so the band-edge mass obeys $\hbar^2/2m_{\rm edge}=\beta^2/E_g$. In the gap, $E=E_g-\varphi$ and $q=i\kappa$ give $\beta^2\kappa^2=\varphi(E_g-\varphi)$, hence

$$\kappa^2=\frac{2m_{\rm edge}\,\varphi}{\hbar^2}\left(1-\frac{\varphi}{E_g}\right). \tag{8}$$

In this model the mass to use in (1) is $m=m_{\rm edge}(1-\varphi/E_g)$. A mass already fitted to tunnelling at the same energy must not be corrected again.

## Bias: how low is low

With a voltage drop $V$ the barrier seen by an electron at the emitter Fermi level is $\varphi-eVx/t$. In the WKB approximation, for $u=eV/\varphi<1$,

$$S(V)=\frac{2\sqrt{2m}}{\hbar}\int_0^t\sqrt{\varphi-\frac{eVx}{t}}\,dx
=\frac{2\sqrt{2m}}{\hbar}\,\frac{2t}{3eV}\left[\varphi^{3/2}-(\varphi-eV)^{3/2}\right].$$

Dividing by $S=2t\sqrt{2m\varphi}/\hbar$,

$$\frac{S(V)}{S}=\frac{2}{3u}\left[1-(1-u)^{3/2}\right]=1-\frac u4-\frac{u^2}{24}-\dots \tag{9}$$

The relative change depends on $V/\varphi$ and not on thickness. At fixed EOT and fixed charge on the gate, $V$ is the same for every film, so a lower barrier suffers the larger relative change.

The current can be nearly ohmic even when the shift of $S$ is noticeable. An electron at depth $\epsilon$ below the emitter Fermi level sees the mean barrier $\varphi+\epsilon-eV/2$. To first order its exponent is $S+c(\epsilon-eV/2)$, where

$$c=\frac{dS}{d\varphi}=\frac{S}{2\varphi} \tag{10}$$

for an energy-independent mass. With the prefactor held fixed, averaging the transmission over $0<\epsilon<eV$ multiplies the ohmic current by $\sinh(z)/z$, with $z=ceV/2$. The ohmic range is $z\ll1$.

For $eV>\varphi$ the electron leaves the barrier inside the film, at $x=t\varphi/(eV)$. The bracket before (9) then reduces to $\varphi^{3/2}$, and $S(V)=2S/(3u)$. At fixed EOT and fixed $V$ the quantity to compare is now $k\sqrt m\,\varphi^{3/2}$. The barrier counts for more than at low bias, and a ranking by $f$ need not survive. The field must also stay below breakdown: for SiO2 with a barrier of 3.1 eV this regime needs a film of several nanometres, since at 1 nm the field would exceed 30 MV/cm.

## Worked example at 1 nm EOT

The parameters are rough typical values for three gate insulators. For SiO2, $k=3.9$, $m=0.5$ and $\varphi=3.1$ eV; for Al2O3, 9.0, 0.3 and 2.5 eV; for HfO2, 20, 0.2 and 1.5 eV. The electrodes are free-electron metals of mass 1 and Fermi energy 5 eV, which affect the prefactor but not $S$. EOT is held at 1 nm, or 18.90 bohr, which means 3.45 µF/cm² for every film.

For HfO2, equation (3) gives $t=20/3.9=5.13$ nm. Then $f=20\sqrt{0.2\times1.5}=10.95$ eV$^{1/2}$, and (2) gives $S=2.627\times10.95=28.8$. The three films compare as follows:

- SiO2: $t=1.00$ nm, $f=4.86$ eV$^{1/2}$, $S=12.8$.
- Al2O3: $t=2.31$ nm, $f=7.79$ eV$^{1/2}$, $S=20.5$.
- HfO2: $t=5.13$ nm, $f=10.95$ eV$^{1/2}$, $S=28.8$.

From SiO2 to HfO2 the permittivity rises by a factor 5.13, while $\sqrt{m\varphi}$ falls by a factor 0.44. The product is 2.26, the ratio of the exponents. With the HfO2 mass and barrier, the permittivity that would merely equal the SiO2 exponent is $4.855/\sqrt{0.3}=8.86$.

For the conductance of HfO2, $v^2:w^2=5/1:1.5/0.2=5:7.5$, so $P=16\times5\times7.5/12.5^2=3.84$. With $\kappa=2.806$ nm$^{-1}$ and $e^2/h=3.874\times10^{-5}$ S, (7) gives

$$G\approx3.874\times10^{-5}\times\frac{3.84\times2.806}{2\pi\times5.128}\,e^{-28.78}\ \frac{\rm S}{\rm nm^2}\approx4.1\times10^{-4}\ \frac{\rm S}{\rm cm^2}.$$

Gauss–Legendre quadrature of (6), with the full transmission (4) at each $q$, gives $4.18\times10^{-4}$ S/cm². The same quadrature gives 5.77 S/cm² for Al2O3 and $4.63\times10^4$ S/cm² for SiO2.

The conductance of SiO2 is thus $1.1\times10^8$ times that of HfO2. The exponents account for $e^{16.02}\approx9\times10^6$. Most of the remaining factor of about 12 is the ratio of $\kappa/t$ in (7). The exponent therefore ranks these films correctly but understates the ratio of their conductances.

Since $S\propto\mathrm{EOT}$, one decade in $e^{-S}$ costs $2.303/28.78=0.08$ nm of EOT for HfO2 and $2.303/12.76=0.18$ nm for SiO2. The tolerance on EOT is therefore tighter for the film with the larger $f$. In physical thickness the order is reversed: a decade takes $2.303/(2\kappa)$, which is 0.41 nm of HfO2 but 0.18 nm of SiO2.

## What moves the exponent of the HfO2 film

**Bias.** At 0.1 V, $u=0.067$ and (9) gives $S=28.3$. Here $c=28.78/3.0=9.59$ eV$^{-1}$ and $z=0.48$, so the current exceeds the ohmic value by about 4%. At 1 V, $S$ falls to 23.2 and the low-bias result no longer gives the current. The fields are 0.20 and 1.95 MV/cm, both below a rough breakdown field of several MV/cm.

**Interlayer.** In a stack, the growing solution gains a factor $e^{\kappa_it_i}$ in layer $i$. Matching at the interfaces affects the prefactor, up to terms of order $e^{-2\kappa_it_i}$. The exponents therefore add:

$$S=\frac{2\sqrt2}{k_{\rm ox}\hbar}\sum_i\mathrm{EOT}_i\,k_i\sqrt{m_i\varphi_i}.$$

If 0.5 nm of the total EOT is SiO2, only 2.56 nm of HfO2 remains, and $S=2.627\,(0.5\times4.855+0.5\times10.954)=20.8$. The interlayer costs 8.0 in the exponent, because it uses half the EOT at the low value of $f$. With the prefactor included, the conductance of the stack is 2.4 S/cm², a rise by $e^{8.65}$. These figures take bulk SiO2 values of $k$, $m$ and $\varphi$ for a layer only 0.5 nm thick, which is an assumption.

**Barrier and mass.** Lowering $\varphi$ by 0.1 eV gives $S=28.78\sqrt{1.4/1.5}=27.8$. If the assumed mass of 0.2 is a band-edge mass and $E_g=5.8$ eV, a rough value, (8) gives $m=0.148$ and $S=24.8$. The mass then depends on energy, and (10) is replaced by $c=\frac S2\left[\frac1\varphi-\frac1{E_g-\varphi}\right]=5.4$ eV$^{-1}$, so the bias and temperature factors computed here with $c=9.59$ eV$^{-1}$ would be smaller. The continuum two-band form only illustrates the size of the effect; it is not a band structure of HfO2.

**Image forces.** An electron at $x$ between metal faces has images of opposite charge at $2nt-x$, for all integers $n$, and of like charge at $x+2nt$ for $n\ne0$. Half the interaction energy with them is

$$W=-\frac{e^2}{8\pi\varepsilon_0k_{\rm opt}}\left[\frac1{2x}+\sum_{n\ge1}\left(\frac{nt}{n^2t^2-x^2}-\frac1{nt}\right)\right].$$

The optical permittivity $k_{\rm opt}$, here a rough 4, is used on the assumption that the lattice is too slow to follow the electron. At mid-film the bracket equals $2\ln2/t$, so the lowering is $e^2\ln2/(4\pi\varepsilon_0k_{\rm opt}t)=0.049$ eV. It is larger near the faces. Adding $W$ to the barrier, setting the sum to zero where it would be negative, and integrating the WKB exponent by the midpoint rule gives $S=26.7$.

**Temperature.** Near the Fermi level $G(E)\propto e^{cE}$, with $E$ measured from that level. The thermal average uses $-\partial f_{\rm F}/\partial E$, where $f_{\rm F}$ is the Fermi function. Put $b=ck_BT$. Changing variable from $E$ to $y=f_{\rm F}$, so that $e^{E/k_BT}=(1-y)/y$,

$$\int\left(-\frac{\partial f_{\rm F}}{\partial E}\right)e^{cE}dE=\int_0^1(1-y)^b y^{-b}\,dy=\frac{\pi b}{\sin\pi b}.$$

The integral converges only for $b<1$. At 400 K, $k_BT=0.0345$ eV, $b=0.331$, and the factor is 1.21. Numerical integration over energy with the full transmission, including energies above the barrier, also gives 1.21.

This treatment has a limit. At energy $E$ above the Fermi level, the logarithm of the contribution is roughly $-S\sqrt{1-E/\varphi}-E/k_BT$. Its second derivative is positive, so its maximum lies at an end of the interval: at the Fermi level or at the barrier top. The Fermi level wins if $S<\varphi/k_BT$, that is, $b<1/2$. For this film the two are equal at $k_BT=1.5/28.78=0.052$ eV, about 600 K. This compares exponents only; the prefactors shift the temperature at which the currents are equal. In the full integration about 2% of the conductance comes from above the barrier at 600 K, and energies above $\varphi/2$ supply half of it near 690 K. Well above the changeover, emission over the barrier sets the exponent at $\varphi/k_BT$, and more permittivity at the same barrier does not increase it. At equal mass, films with large $k$ and small $\varphi$ reach this limit first, since $\varphi/S\propto\sqrt{\varphi/m}/k$ at fixed EOT.

**Traps.** Consider a short-range trap at mid-film with its level at the Fermi energy. In one dimension its state decays as $e^{-\kappa|x|}$ from the trap, so its probability density at either face carries $e^{-\kappa t}=e^{-S/2}$. The prefactor of the level width $\Gamma$ follows in the one-dimensional model. With outgoing waves outside, the solution in the film gives, just to the right of the trap,

$$\frac{\psi'}{m\psi}\approx-w+4iw\,\frac{vw}{v^2+w^2}\,e^{-\kappa t},$$

where a small real correction is dropped. The trap strength fixes this ratio at $-w$ evaluated at the Fermi energy. A shift $\delta E$ changes $-w$ by $w\,\delta E/(2\varphi)$, because $w\propto\sqrt{\varphi-E}$. The two changes must cancel, and with $\Gamma=-2\,\mathrm{Im}\,\delta E$

$$\Gamma=16\varphi\,\frac{vw}{v^2+w^2}\,e^{-S/2}=4\varphi\sqrt P\,e^{-S/2}.$$

Here $\Gamma=4\times1.5\times1.96\times e^{-14.39}=6.6\times10^{-6}$ eV. Escape through the trap is governed by half the direct exponent. The prefactor belongs to the one-dimensional model: a point trap in three dimensions decays as $e^{-\kappa r}/r$, and the sum over transverse wavevectors lowers the width by a factor of about $1/\kappa t$, here to $4.5\times10^{-7}$ eV. Both values are for elastic escape; lattice relaxation around a charged trap is not included. The leakage also depends on how many traps there are and on their energies, which this estimate does not supply.

## Relation to real gate stacks

On silicon a thin SiO2-like interlayer can take part of the EOT; at 1 nm total EOT the HfO2 layer is then thinner than the 5.1 nm of the single film. Of the changes computed above for a defect-free film near zero bias, the interlayer makes the largest, from 28.8 to 20.8. Traps, where present in sufficient number, can matter more. The tunnelling mass is also uncertain: halving it to 0.1 would reduce the single-film exponent to $28.78/\sqrt2=20.4$. The conductances above belong to metal electrodes on both sides and should not be read as transistor gate currents, for which the silicon carrier density, its subbands and the actual oxide voltage are needed.

For choosing an insulator, $k\sqrt{m\varphi}$ is a useful comparison under stated conditions: equal EOT, equal interlayers, $eV\ll\varphi$, $S<\varphi/k_BT$, and leakage by direct tunnelling. The shifts listed here were each computed with the other parameters held fixed, and they should not simply be added.
